# Einstein relation on fractals and the spectral dimension

## Setting and conventions

A granular resistor film is modelled as grains on a simple cubic lattice of spacing $a$. A fraction $p$ of the grains conducts; the rest insulates. Carriers are dilute, do not interact, and hop at rate $w$ between neighbouring conducting grains. All conducting grains have the same energy, so each holds the same mean number of carriers $c$.

Just above the threshold $p_c$, with $d=3$,

$$\sigma\propto(p-p_c)^t,\qquad P\propto(p-p_c)^\beta,\qquad \xi\propto(p-p_c)^{-\nu}.$$

Here $\sigma$ is the conductivity, $P$ the fraction of all lattice sites on the infinite cluster, and $\xi$ the correlation length. The letter $t$ is an exponent; time is $\tau$. The sign $\sim$ leaves out constant factors.

The film has $p$ = 0.33 and a thickness of 1000 nm. The model parameters are assumed: $p_c$ = 0.31, $t$ = 2.0, $\beta$ = 0.41, $\nu$ = 0.88, $a$ = 2 nm and $w$ = 10¹² s⁻¹. With the prefactor of $\xi/a=(p-p_c)^{-\nu}$ also assumed to be one, $\xi$ is 62.5 nm. This is less than a tenth of the thickness, and the film is treated as three-dimensional.

A cluster region of size $\xi$ contains $P\,(\xi/a)^d$ sites, so its fractal dimension is

$$d_f=d-\frac{\beta}{\nu},$$

which is 2.53 here. The walk dimension $d_w$ is defined by $\tau\sim R^{d_w}$, where $\tau$ is the time a carrier on the cluster needs to travel a distance $R<\xi$.

## The attempt

> **This attempt is wrong. Do not use its results.**

The Einstein relation for dilute carriers of charge $e$ is

$$\sigma=\frac{e^2 n D}{k_BT}.$$

The amount of conducting material hardly changes near $p_c$, so take $n$ as constant. Then $D\propto\sigma\propto(p-p_c)^t\sim\xi^{-t/\nu}$.

A carrier crosses a region of size $\xi$ in a time $\tau_\xi\sim\xi^{d_w}$. Beyond $\xi$ its motion is ordinary diffusion, so $D\sim\xi^2/\tau_\xi\sim\xi^{2-d_w}$. Comparing exponents gives

$$d_w=2+\frac{t}{\nu}\qquad\text{(wrong)}.$$

This yields $d_w$ = 4.27 and a spectral dimension $2d_f/d_w$ = 1.19, both wrong.

## The symptom

Apply the same reasoning to a case with a known answer: straight parallel wires in three dimensions, one in each cell of side $L$, with $L$ in the role of $\xi$.

A wire's resistance over one cell grows as $L$. The conductivity along the wires is therefore $\sigma\sim L^{2-d}/L=L^{-2}$. With constant $n$, the attempt gives $D\sim L^{-2}$ and hence $d_w=4$.

Now count hops on the wire. Let a walker start $k$ sites from the centre and stop at $\pm M$. Its mean number of hops obeys

$$T_k=1+\tfrac12(T_{k+1}+T_{k-1}),\qquad T_{\pm M}=0,$$

with the solution $T_k=M^2-k^2$. From the centre the time grows as $M^2$, so $d_w=2$. The attempt makes motion along a wire depend on the empty space around it.

## The faulty line

The faulty line is "take $n$ as constant". The total carrier density $cp/a^3$ is indeed nearly constant close to $p_c$, but it includes carriers trapped on finite clusters. These have zero long-time diffusion coefficient. If $D$ belongs to a carrier on the infinite cluster, the average over all carriers is

$$D_{\text{all}}=\frac{P}{p}\,D.$$

The attempt calculates $D_{\text{all}}$ and then inserts it into $D\sim\xi^2/\tau_\xi$, which describes a carrier on the infinite cluster. The matching density is $n=cP/a^3$.

For the wires, $P\sim L/L^3=L^{-2}$. Hence $D\propto\sigma/P$ is independent of $L$, and $d_w=2$ is recovered.

## The mended derivation

**Walk dimension.** With the density of the infinite cluster,

$$D\propto\frac{\sigma}{P}\propto(p-p_c)^{t-\beta}\sim\xi^{-(t-\beta)/\nu}.$$

Matching to $D\sim\xi^{2-d_w}$ gives

$$\boxed{d_w=2+\frac{t-\beta}{\nu}}$$

**Resistance form.** Let the resistance across a region of size $R\le\xi$ scale as $R^{\zeta_R}$. At size $\xi$ the conductivity is $\sigma\sim\xi^{2-d}/\xi^{\zeta_R}$, so $t/\nu=d-2+\zeta_R$. Substitution gives

$$d_w=d-\frac{\beta}{\nu}+\zeta_R=d_f+\zeta_R.$$

**Return probability.** After a time $\tau<\tau_\xi$ the carrier has spread over a distance $R\sim\tau^{1/d_w}$. Assume that it is spread evenly, up to constant factors, over the $R^{d_f}$ cluster sites within reach. Its probability of being at the starting site is then

$$p_0(\tau)\sim\tau^{-d_f/d_w}=\tau^{-d_s/2},\qquad d_s=\frac{2d_f}{d_w}.$$

**Density of states.** Let $\lambda$ be the eigenvalues of the hopping-rate matrix and $g(\lambda)$ their density per site. Averaged over starting sites,

$$p_0(\tau)=\int_0^\infty g(\lambda)\,e^{-\lambda\tau}\,d\lambda.$$

For a power law $g=C\lambda^{d_s/2-1}$ the integral is $C\,\Gamma(d_s/2)\,\tau^{-d_s/2}$, which has the required time dependence.

Now replace each hopping link by a spring $K$ between grains of mass $m$, with one scalar displacement per grain. The same matrix gives $\omega^2=K\lambda/(mw)$. Since $N(\omega)=g(\lambda)\,d\lambda/d\omega$,

$$N(\omega)\propto\omega^{d_s-1}.$$

This applies to the fractons, the modes on length scales between $a$ and $\xi$.

## An independent check

Join three triangles of resistors at their corners to make a triangle of twice the edge, and repeat. This is the Sierpinski gasket. Each doubling triples the mass, so $d_f=\ln3/\ln2$.

Solving Kirchhoff's equations shows that doubling multiplies the corner-to-corner resistance by $5/3$. Solving the hop equations shows that it multiplies the mean time to reach a neighbouring large corner by 5. Since $3\times5/3=5$, the relation $d_w=d_f+\zeta_R$ holds. Constant density in the plane would give $4\times5/3=20/3$ instead.

## When is $d_s=4/3$?

The derivation gives the Alexander–Orbach value $4/3$ when $\zeta_R=d_f/2$, a condition it does not itself supply. Mean-field percolation has $d_f=4$ and $\zeta_R=2$, hence $d_w=6$ and $d_s=4/3$. These exponents apply for $d>6$, and at $d=6$ apart from logarithmic factors. The gasket has $d_s=2\ln3/\ln5$, or 1.37, so $4/3$ is not a property of every fractal.

## Size of the error in the film

The crossing time is $\tau_\xi=(\xi/a)^{d_w}/w$, with its prefactor assumed to be one.

| Quantity | Mended | Wrong attempt |
|---|---:|---:|
| $d_w$ | 3.81 | 4.27 |
| $d_s$ | 1.33 | 1.19 |
| Exponent of $N(\omega)$ | 0.331 | 0.186 |
| $\tau_\xi$ (ns) | 492 | 2440 |

The slip makes the crossing time too long by the factor

$$\left(\frac{\xi}{a}\right)^{\beta/\nu}=(p-p_c)^{-\beta},$$

which is 4.97 for this model film. The lower end of the fracton range scales as $\omega_\xi\propto\tau_\xi^{-1/2}$, so the attempt places it too low by a factor of 2.23. It also lowers $d_s$, and with it the exponent of $N(\omega)$, by 0.145.